# Depolarizing field of a shorted ScAlN film with a dead layer: a numerical check

```python
"""
Result under test (atomic units, Gauss law div D = 4 pi rho_free):
a shorted polar film in series with a non-polar dead layer has the film field
    E_f = -4 pi P s / (L + eps_f s),     s = d / eps_d.
P: spontaneous polarization, pointing from the film toward the dead layer
L, eps_f: thickness and permittivity of the film
d, eps_d: thickness and permittivity of the dead layer
s: sum of thickness/permittivity over all non-polar layers in series
The formula is compared with a finite-volume solution of Poisson's equation.
The program also sizes effects that the simple model leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE_J / const.e
NM = 1e-9 / BOHR                                # one nm in bohr
MV_CM = 1e8 / (HARTREE_EV / BOHR)               # one MV/cm in atomic units
C_M2 = BOHR**2 / const.e                       # one C/m2 in atomic units
VOLT = 1.0 / HARTREE_EV                         # one volt in atomic units
FOUR_PI = 4.0 * np.pi


def solve_stack(layers, bias=0.0, sheet=None, cells=400):
    """Mean field in each layer from Poisson's equation.

    layers: (thickness, permittivity, polarization, kappa squared)
    kappa: inverse Thomas-Fermi length, zero in insulators
    bias: potential of the right end; the left end is at zero
    sheet: (number of layers to its left, free charge per area)
    """
    data = np.array(layers, dtype=float)
    h = np.repeat(data[:, 0] / cells, cells)
    eps, pol, kappa2 = (np.repeat(data[:, k], cells) for k in (1, 2, 3))
    g = eps / h
    screening = 0.5 * (kappa2[:-1] * h[:-1] + kappa2[1:] * h[1:])
    source = -FOUR_PI * np.diff(pol)
    if sheet is not None:
        source[sheet[0] * cells - 1] += FOUR_PI * sheet[1]
    source[-1] += g[-1] * bias
    band = np.zeros((3, len(source)))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:] + screening
    band[2, :-1] = -g[1:-1]
    phi = np.concatenate(([0.0], solve_banded((1, 1), band, source), [bias]))
    return -np.diff(phi[::cells]) / data[:, 0]


def film_field(pol, length, eps_film, series, bias=0.0):
    """Derived film field for a given sum of thickness/permittivity."""
    return -(FOUR_PI * pol * series + bias) / (length + eps_film * series)


def close(a, b, rtol=1e-6):
    return bool(np.isclose(a, b, rtol=rtol, atol=0.0))


# Inputs of the example
L_nm, d_nm, P_si, eps_f, eps_d = 100.0, 0.5, 1.0, 15.0, 10.0
L, d, P = L_nm * NM, d_nm * NM, P_si * C_M2
s = d / eps_d
film = (L, eps_f, P, 0.0)
dead = (d, eps_d, 0.0, 0.0)

# Main result, solved from Poisson's equation and checked in SI units
E_f = film_field(P, L, eps_f, s)
E_d = -E_f * L / d
V_d = -E_f * L
num_f, num_d = solve_stack([film, dead])
assert close(num_f, E_f) and close(num_d, E_d)
E_si = -P_si * d_nm / (const.epsilon_0 * (eps_d * L_nm + eps_f * d_nm))
assert close(E_f / MV_CM, E_si / 1e8)
assert round(abs(num_f) / MV_CM, 2) == 0.56

# Thick-film estimate and its relative excess
E_thick = -FOUR_PI * P * s / L
excess = eps_f * s / L
assert close(E_thick / num_f - 1.0, excess, 1e-4)

# The same dead layer divided between the two faces
half = (d / 2, eps_d, 0.0, 0.0)
E_split = solve_stack([half, film, half])[1]
assert close(E_split, E_f)

# Other readings of the inputs, each solved numerically
E_inside = solve_stack([(L - d, eps_f, P, 0.0), dead])[0]
E_total_P = solve_stack([(L, 1.0, P, 0.0), dead])[0]
E_soft = solve_stack([(L, 20.0, P, 0.0), dead])[0]
for value in (E_inside, E_total_P, E_soft):
    assert round(abs(value) / MV_CM, 2) == 0.56

# Rough typical values used only to size neglected effects
coercive, breakdown = 4.0 * MV_CM, 10.0 * MV_CM
barrier, mass = 3.0 / HARTREE_EV, 0.5
built_in, tf_length = 0.5 * VOLT, 0.05 * NM

# Free interface charge that pins the dead-layer drop at the barrier height
q_pin = -P * (1.0 - barrier / V_d)
E_pin = -barrier / L
pin_num = solve_stack([film, dead], sheet=(1, q_pin))
assert close(pin_num[0], E_pin)
assert close(pin_num[1] * d, barrier)
electrons_cm2 = -q_pin / BOHR**2 / 1e4

# Film field left if the dead layer holds only its breakdown field
E_break = -breakdown * d / L
q_break = -P * (1.0 - breakdown / E_d)
assert close(solve_stack([film, dead], sheet=(1, q_break))[0], E_break)

# Built-in potential at the electrode next to the dead layer
E_bias = film_field(P, L, eps_f, s, built_in)
assert close(solve_stack([film, dead], bias=built_in)[0], E_bias)

# Imperfect electrodes; tolerance covers the mesh error (step/length)^2/8
metal = (20 * tf_length, 1.0, 0.0, 1.0 / tf_length**2)
s_metal = s + 2 * tf_length
E_metal = film_field(P, L, eps_f, s_metal)
metal_drop = tf_length * (eps_f * E_metal + FOUR_PI * P)
metal_num = solve_stack([metal, film, dead, metal])
assert close(metal_num[1], E_metal, 1e-3)
assert close(metal_num[3] * metal[0], metal_drop, 1e-3)

# Film thickness at which the depolarizing field equals the coercive field
L_c = s * (FOUR_PI * P / coercive - eps_f)
assert close(solve_stack([(L_c, eps_f, P, 0.0), dead])[0], -coercive)


def wkb_exponent(field):
    """Twice the integral of the decay constant over the forbidden region."""
    end = d if field * d <= barrier else barrier / field
    return 2 * quad(lambda x: np.sqrt(
        2 * mass * max(barrier - field * x, 0.0)), 0.0, end)[0]


# Tunnelling through the dead layer, without and with the model's field
flat = 2 * d * np.sqrt(2 * mass * barrier)
triangle = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * E_d)
assert V_d > barrier
assert close(wkb_exponent(0.0), flat)
assert close(wkb_exponent(E_d), triangle, 1e-5)


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS")
show("film thickness", L_nm, "nm", ".1f")
show("polarization", P_si * 100, "uC/cm2", ".1f")
show("film permittivity", eps_f, "", ".1f")
show("dead-layer thickness", d_nm, "nm", ".2f")
show("dead-layer permittivity", eps_d, "", ".1f")
show("polarization, atomic units", P, "e/bohr^2", ".6f")
print("MAIN RESULT (minus sign: against P)")
show("dead-layer thickness/permittivity", s / NM, "nm")
show("film field, formula", E_f / MV_CM, "MV/cm")
show("film field, Poisson solver", num_f / MV_CM, "MV/cm")
show("film field, atomic units", E_f, "a.u.", ".4e")
show("dead-layer field", E_d / MV_CM, "MV/cm", ".1f")
show("dead-layer voltage drop", V_d / VOLT, "V", ".3f")
show("thick-film estimate", E_thick / MV_CM, "MV/cm")
show("relative excess of that estimate", 100 * excess, "%", ".2f")
print("OTHER READINGS")
show("dead layer split over both faces", E_split / MV_CM, "MV/cm")
show("dead layer inside the 100 nm", E_inside / MV_CM, "MV/cm")
show("P read as total polarization", E_total_P / MV_CM, "MV/cm")
show("film permittivity 20", E_soft / MV_CM, "MV/cm")
print("ROUGH VALUES ASSUMED FOR NEGLECTED EFFECTS")
show("coercive field", coercive / MV_CM, "MV/cm", ".1f")
show("dead-layer breakdown field", breakdown / MV_CM, "MV/cm", ".1f")
show("barrier and pinning level", barrier * HARTREE_EV, "eV", ".1f")
show("tunnelling mass", mass, "electron masses", ".1f")
show("built-in potential", built_in / VOLT, "V", ".1f")
show("electrode screening length", tf_length / NM, "nm", ".2f")
print("SIZES OF NEGLECTED EFFECTS")
show("dead-layer field / breakdown field", E_d / breakdown, "", ".1f")
show("film field with drop pinned", E_pin / MV_CM, "MV/cm")
show("electrons needed for pinning", electrons_cm2, "cm^-2", ".2e")
show("film field at dead-layer breakdown", E_break / MV_CM, "MV/cm")
show("film field with built-in potential", E_bias / MV_CM, "MV/cm")
show("film field, Thomas-Fermi electrodes", E_metal / MV_CM, "MV/cm")
show("drop in each such electrode", metal_drop / VOLT, "V", ".2f")
show("film field / coercive field", abs(E_f) / coercive, "", ".3f")
show("thickness where they are equal", L_c / NM, "nm", ".1f")
show("WKB exponent, flat barrier", flat, "", ".2f")
show("WKB transmission, flat barrier", np.exp(-flat), "", ".1e")
show("WKB exponent, model field", triangle, "", ".2f")
show("WKB transmission, model field", np.exp(-triangle), "", ".1e")
print("checks complete")
```

Printed output:

```
INPUTS
film thickness: 100.0 nm
polarization: 100.0 uC/cm2
film permittivity: 15.0
dead-layer thickness: 0.50 nm
dead-layer permittivity: 10.0
polarization, atomic units: 0.017478 e/bohr^2
MAIN RESULT (minus sign: against P)
dead-layer thickness/permittivity: 0.0500 nm
film field, formula: -0.5605 MV/cm
film field, Poisson solver: -0.5605 MV/cm
film field, atomic units: -1.0900e-04 a.u.
dead-layer field: 112.1 MV/cm
dead-layer voltage drop: 5.605 V
thick-film estimate: -0.5647 MV/cm
relative excess of that estimate: 0.75 %
OTHER READINGS
dead layer split over both faces: -0.5605 MV/cm
dead layer inside the 100 nm: -0.5633 MV/cm
P read as total polarization: -0.5644 MV/cm
film permittivity 20: -0.5591 MV/cm
ROUGH VALUES ASSUMED FOR NEGLECTED EFFECTS
coercive field: 4.0 MV/cm
dead-layer breakdown field: 10.0 MV/cm
barrier and pinning level: 3.0 eV
tunnelling mass: 0.5 electron masses
built-in potential: 0.5 V
electrode screening length: 0.05 nm
SIZES OF NEGLECTED EFFECTS
dead-layer field / breakdown field: 11.2
film field with drop pinned: -0.3000 MV/cm
electrons needed for pinning: 2.90e+14 cm^-2
film field at dead-layer breakdown: -0.0500 MV/cm
film field with built-in potential: -0.6101 MV/cm
film field, Thomas-Fermi electrodes: -1.6568 MV/cm
drop in each such electrode: 5.52 V
film field / coercive field: 0.140
thickness where they are equal: 13.4 nm
WKB exponent, flat barrier: 6.27
WKB transmission, flat barrier: 1.9e-03
WKB exponent, model field: 2.24
WKB transmission, model field: 1.1e-01
checks complete
```
